**Spin-summed cumulants across a multiplet**

For spin \(S>0\), the program tests \(\Lambda^{pr}_{qs}(M)=\Lambda^{pr}_{qs}(\mathrm{ens})+\tfrac12(M/S)^2Q^p_sQ^r_q\). Here \(\Lambda\) is the spin-summed two-body cumulant, "ens" denotes the equally weighted multiplet ensemble, and \(Q\) is the \(\alpha\)-minus-\(\beta\) density matrix at \(M=S\). Density matrices are built from explicit Fock-space operators for small two-electron triplets and for a triplet and a quintet of CH₂ in a minimal basis. The assertions cover the formula for each \(M\), its extension to two random superpositions and one mixture of the triplet components, and the excess left by averaging the separate cumulants. They also confirm that the ensemble's spin-orbital cumulant can be rebuilt from \(\Lambda\), while that of the \(M=0\) state cannot. In a two-electron triplet in four orbitals, \(M=0\) and the ensemble have the same nonzero spin-summed rank-3 cumulant. In the two-orbital triplet that cumulant vanishes for both, but they differ at rank 4, where the printed element is \(-1.5\) for \(M=0\) and \(-0.1667\) for the ensemble. For triplet CH₂ the total energy is the same for \(M=1\) and \(M=0\), but the cumulant part differs by 0.379 hartree.

## Check in Python

```python
"""
Result under test: for a multiplet of spin S, the spin-summed two-body cumulant is
  Lam(M)[p,r,q,s] = Lam_ens[p,r,q,s] + (M/S)^2 Q[p,s] Q[r,q] / 2,
  Lam_ens = Gam[p,r,q,s] - D[p,q] D[r,s] + D[p,s] D[r,q] / 2.
D, Gam: spin-free one- and two-body density matrices; Q: alpha-minus-beta
density matrix at M = S; Lam_ens: cumulant of the equally weighted ensemble.
Index order [p,r,q,s]: creators p,r and annihilators q,s, with p,q sharing one
spin label and r,s the other. Spin orbital number = 2*orbital + (0 alpha, 1 beta).
"""
from functools import lru_cache
from itertools import combinations, combinations_with_replacement, product
import numpy as np
import scipy.sparse as sp
from scipy.constants import physical_constants
from pyscf import gto, scf, mcscf, ao2mo


def annihilators(count):
    """Fermion annihilation matrices on the full Fock space."""
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    parity = sp.diags([1.0, -1.0])
    result = []
    for k in range(count):
        op = sp.identity(1)
        for j in range(count):
            factor = parity if j < k else lower if j == k else sp.identity(2)
            op = sp.kron(op, factor, format="csr")
        result.append(op)
    return result


def density_matrices(ops, states, weights):
    """Spin-orbital density matrices from their definitions."""
    m = len(ops)
    one = np.zeros((m, m), complex)
    two = np.zeros((m * m, m * m), complex)
    for state, weight in zip(states, weights):
        single = np.array([op @ state for op in ops])
        pairs = np.array([ops[r] @ single[p] for p in range(m) for r in range(m)])
        one += weight * single.conj() @ single.T
        two += weight * pairs.conj() @ pairs.T
    return one, two.reshape(m, m, m, m)


def spin_sum_two(tensor):
    n = tensor.shape[0] // 2
    return np.einsum("aibjcidj->abcd", tensor.reshape((n, 2) * 4))


def analyse(ops, states, weights):
    """D, Gam, Lam, spin density, and the spin-orbital cumulant."""
    one, two = density_matrices(ops, states, weights)
    cumulant = (two - np.einsum("pq,rs->prqs", one, one)
                + np.einsum("ps,rq->prqs", one, one))
    up, down = one[::2, ::2], one[1::2, 1::2]
    return dict(D=up + down, Gam=spin_sum_two(two), Lam=spin_sum_two(cumulant),
                Q=up - down, cumulant=cumulant)


def spin_operators(ops):
    s_minus = sum(ops[k + 1].T @ ops[k] for k in range(0, len(ops), 2))
    s_z = 0.5 * sum(ops[k].T @ ops[k] - ops[k + 1].T @ ops[k + 1]
                    for k in range(0, len(ops), 2))
    return s_z.tocsr(), s_minus.tocsr()


def multiplet(top, s_minus, spin):
    """All components, from M = spin down to M = -spin."""
    states = [top]
    for step in range(int(round(2 * spin))):
        m = spin - step
        states.append(s_minus @ states[-1] / np.sqrt(spin * (spin + 1) - m * (m - 1)))
    return states


def exchange_product(matrix):
    return np.einsum("ps,rq->prqs", matrix, matrix)


def gap(x, y):
    return float(np.max(np.abs(x - y)))


def clean(x, digits=6):
    return f"{round(float(np.real(x)), digits) + 0.0:.{digits}f}"


# ---------- Two-electron triplets: cumulants of higher rank ----------
def split_sign(chosen, rest):
    order = chosen + rest
    return (-1) ** sum(order[i] > order[j]
                       for i in range(len(order)) for j in range(i + 1, len(order)))


def cumulant_function(ops, states, weights):
    """General moment-cumulant recursion for fermion density matrices."""
    @lru_cache(None)
    def removed(indices):
        vectors = states
        for k in indices:
            vectors = [ops[k] @ v for v in vectors]
        return vectors

    @lru_cache(None)
    def moment(upper, lower):
        return sum(w * np.vdot(x, y) for w, x, y in
                   zip(weights, removed(upper), removed(lower)))

    @lru_cache(None)
    def cumulant(upper, lower):
        rank = len(upper)
        value = moment(upper, lower)
        places = tuple(range(rank))
        for size in range(1, rank):
            for tail in combinations(places[1:], size - 1):
                block_u = (0,) + tail
                rest_u = tuple(i for i in places if i not in block_u)
                for block_l in combinations(places, size):
                    rest_l = tuple(i for i in places if i not in block_l)
                    sign = split_sign(block_u, rest_u) * split_sign(block_l, rest_l)
                    value -= (sign * cumulant(tuple(upper[i] for i in block_u),
                                              tuple(lower[i] for i in block_l))
                              * moment(tuple(upper[i] for i in rest_u),
                                       tuple(lower[i] for i in rest_l)))
        return value
    return cumulant


def spin_summed(cumulant, upper, lower):
    return sum(cumulant(tuple(2 * p + s for p, s in zip(upper, spins)),
                        tuple(2 * q + s for q, s in zip(lower, spins)))
               for spins in product((0, 1), repeat=len(upper)))


small_ops = annihilators(4)
vacuum = np.zeros(16)
vacuum[0] = 1.0
small_top = small_ops[0].T @ (small_ops[2].T @ vacuum)
small_states = multiplet(small_top, spin_operators(small_ops)[1], 1)
choices = {"M=+1": [1, 0, 0], "M=0": [0, 1, 0], "M=-1": [0, 0, 1],
           "ensemble": [1 / 3] * 3}
rank4 = {}
largest_rank3 = 0.0
print("Two-electron triplet, orbitals a and b (all dimensionless)")
for name, weights in choices.items():
    data = analyse(small_ops, small_states, weights)
    function = cumulant_function(small_ops, small_states, weights)
    lam = data["Lam"]
    for index in product((0, 1), repeat=4):
        assert abs(lam[index] - spin_summed(function, index[:2], index[2:])) < 1e-12
    rank3_half = np.array([spin_summed(function, i[:3], i[3:])
                           for i in product((0, 1), repeat=6)])
    largest_rank3 = max(largest_rank3, gap(rank3_half, 0))
    rank4[name] = spin_summed(function, (0, 0, 1, 1), (0, 0, 1, 1))
    if name in ("M=+1", "M=-1"):
        assert gap(data["cumulant"], 0) < 1e-12
        assert abs(rank4[name]) < 1e-12
    else:
        assert abs(lam[0, 1, 1, 0] + 0.5) < 1e-12
    print(f"  {name}: Lam[ab,ab]={clean(lam[0, 1, 0, 1])}"
          f" Lam[ab,ba]={clean(lam[0, 1, 1, 0])}"
          f" Lam[aa,aa]={clean(lam[0, 0, 0, 0])}")
# Particle-hole symmetry at half filling removes the spin-summed rank 3.
assert largest_rank3 < 1e-12
assert abs(rank4["M=0"] - rank4["ensemble"]) > 0.1
print("  largest spin-summed rank-3 element, all cases:", clean(largest_rank3))
for name in choices:
    print(f"  rank 4 element [aabb,aabb], {name}: {clean(rank4[name])}")

# Away from half filling: sqrt(w)|ab> + sqrt(1-w)|cd>, both pairs triplet.
pair_weight = 0.8
wide_ops = annihilators(8)
wide_vacuum = np.zeros(256)
wide_vacuum[0] = 1.0
wide_top = (np.sqrt(pair_weight) * (wide_ops[0].T @ (wide_ops[2].T @ wide_vacuum))
            + np.sqrt(1 - pair_weight) * (wide_ops[4].T @ (wide_ops[6].T @ wide_vacuum)))
wide_states = multiplet(wide_top, spin_operators(wide_ops)[1], 1)
rank3, rank3_element = {}, {}
for name in ("M=+1", "M=0", "ensemble"):
    function = cumulant_function(wide_ops, wide_states, choices[name])
    # Permuting creators and annihilators together gives the remaining elements.
    rank3[name] = np.array([spin_summed(function, upper, lower)
                            for upper in combinations_with_replacement(range(4), 3)
                            for lower in product(range(4), repeat=3)])
    rank3_element[name] = spin_summed(function, (0, 0, 1), (0, 0, 1))
filling = pair_weight / 2
assert abs(rank3_element["ensemble"] + 4 * filling**2 * (1 - 2 * filling)) < 1e-12
assert gap(rank3["M=0"], rank3["ensemble"]) < 1e-12
assert abs(rank3_element["M=+1"]) < 1e-12
assert gap(rank3["M=+1"], rank3["ensemble"]) > 0.1
print(f"Two-electron triplet in four orbitals, weight of |ab>: {pair_weight:.2f}")
for name, value in rank3_element.items():
    print(f"  rank 3 element [aab,aab], {name}: {clean(value)}")
print("  rank 3, largest |M=0 minus ensemble|:",
      clean(gap(rank3["M=0"], rank3["ensemble"])))

# ---------- Triplet CH2: frozen-core full CI in a minimal basis ----------
bond, angle = 1.10, 130.0
half = np.deg2rad(angle / 2)
x, z = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["C", (0, 0, 0)], ["H", (x, 0, z)], ["H", (-x, 0, z)]],
            basis="sto-3g", spin=2, unit="Angstrom", verbose=0)
mf = scf.ROHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
norb, nelec = 6, 6
cas = mcscf.CASCI(mf, norb, (4, 2))
cas.verbose = 0
reference_energy = cas.kernel()[0]
h_one, core_energy = cas.get_h1eff()
eri = ao2mo.restore(1, cas.get_h2eff(), norb)

ops = annihilators(2 * norb)
s_z, s_minus = spin_operators(ops)
number = sum(op.T @ op for op in ops).diagonal()
keep = np.where(np.abs(number - nelec) < 1e-9)[0]
m_values = s_z.diagonal()[keep]
excite = [[(ops[2 * p].T @ ops[2 * q] + ops[2 * p + 1].T @ ops[2 * q + 1]
            ).tocsr()[keep][:, keep] for q in range(norb)] for p in range(norb)]
h_shifted = h_one - 0.5 * np.einsum("prrq->pq", eri)
hamiltonian = sp.csr_matrix((len(keep), len(keep)))
for p in range(norb):
    for q in range(norb):
        inner = sum(0.5 * eri[p, q, r, s] * excite[r][s]
                    for r in range(norb) for s in range(norb))
        hamiltonian = hamiltonian + h_shifted[p, q] * excite[p][q] + excite[p][q] @ inner
hamiltonian = hamiltonian.toarray()


def lowest(m):
    """Lowest state of one M sector, embedded in the Fock space."""
    sector = np.where(np.abs(m_values - m) < 1e-9)[0]
    energies, vectors = np.linalg.eigh(hamiltonian[np.ix_(sector, sector)])
    state = np.zeros(len(number))
    state[keep[sector]] = vectors[:, 0]
    return energies[0] + core_energy, state


def spin_squared(state):
    """<S^2> from S^2 = S_plus S_minus + S_z^2 - S_z, real state."""
    sz_state = s_z @ state
    lowered = s_minus @ state
    return lowered @ lowered + sz_state @ sz_state - state @ sz_state


energy, top = lowest(1)
energy_zero, direct_zero = lowest(0)
assert abs(energy - reference_energy) < 1e-7
assert abs(energy - energy_zero) < 1e-9
assert abs(spin_squared(top) - 2) < 1e-8
states = multiplet(top, s_minus, 1)
overlap = abs(states[1] @ direct_zero)
assert abs(overlap - 1) < 1e-8

results = {name: analyse(ops, states, weights) for name, weights in choices.items()}
ensemble = results["ensemble"]
spin_density = results["M=+1"]["Q"]
qq = exchange_product(spin_density)
formula_ensemble = (ensemble["Gam"] - np.einsum("pq,rs->prqs", ensemble["D"], ensemble["D"])
                    + exchange_product(ensemble["D"]) / 2)
assert gap(ensemble["Lam"], formula_ensemble) < 1e-9
density_spread = 0.0
for name, m in (("M=+1", 1), ("M=0", 0), ("M=-1", -1)):
    data = results[name]
    density_spread = max(density_spread, gap(data["D"], ensemble["D"]),
                         gap(data["Gam"], ensemble["Gam"]))
    assert gap(data["Q"], m * spin_density) < 1e-9
    assert gap(data["Lam"], ensemble["Lam"] + m * m * qq / 2) < 1e-9
    excess = np.einsum("prrp->", data["Lam"] - ensemble["Lam"])
    assert abs(excess - 2 * m * m) < 1e-8
assert density_spread < 1e-9
assert gap(results["M=+1"]["Lam"], ensemble["Lam"]) > 0.1

# The average of the cumulants is not the cumulant of the average.
average_lam = sum(results[k]["Lam"] for k in ("M=+1", "M=0", "M=-1")) / 3
assert gap(average_lam, ensemble["Lam"] + qq / 3) < 1e-9

# Arbitrary superpositions and mixtures depend only on the length of <S>.
rng = np.random.default_rng(7)
polarizations = []
for trial in range(3):
    coefficients = rng.normal(size=(2, 3)) + 1j * rng.normal(size=(2, 3))
    coefficients /= np.linalg.norm(coefficients, axis=1)[:, None]
    trial_states = [sum(c * s for c, s in zip(row, states)) for row in coefficients]
    trial_weights = [1.0, 0.0] if trial < 2 else [0.4, 0.6]
    mean_z = sum(w * np.vdot(v, s_z @ v) for w, v in zip(trial_weights, trial_states))
    mean_minus = sum(w * np.vdot(v, s_minus @ v) for w, v in zip(trial_weights, trial_states))
    squared = abs(mean_z) ** 2 + abs(mean_minus) ** 2
    trial_data = analyse(ops, trial_states, trial_weights)
    assert gap(trial_data["Lam"], ensemble["Lam"] + squared * qq / 2) < 1e-9
    polarizations.append(squared)

# Only a multiple of the identity commutes with all spin matrices of the triplet.
basis = np.array(states)
matrices = [basis @ (op @ basis.T) for op in (s_z, s_minus, s_minus.T)]
commutators = np.vstack([np.kron(np.eye(3), a) - np.kron(a.T, np.eye(3)) for a in matrices])
invariant_count = 9 - np.linalg.matrix_rank(commutators, tol=1e-7)
assert invariant_count == 1


def rebuild(lam):
    """Spin-orbital cumulant expected from a spin-free one by invariance."""
    a = (2 * lam + lam.transpose(0, 1, 3, 2)) / 6
    unit = np.eye(2)
    full = (np.einsum("prqs,ik,jl->pirjqksl", a, unit, unit)
            - np.einsum("prsq,il,jk->pirjqksl", a, unit, unit))
    return full.reshape((2 * norb,) * 4)


rebuild_error = {k: gap(rebuild(v["Lam"]), v["cumulant"]) for k, v in results.items()}
assert rebuild_error["ensemble"] < 1e-9
assert rebuild_error["M=0"] > 0.05

# A quintet of the same Hamiltonian tests the factor (M/S)^2.
quintet_energy, quintet_top = lowest(2)
assert abs(spin_squared(quintet_top) - 6) < 1e-8
quintet = multiplet(quintet_top, s_minus, 2)
quintet_ens = analyse(ops, quintet, [0.2] * 5)
quintet_q = analyse(ops, quintet[:1], [1.0])["Q"]
quintet_average = 0
for m, state in zip((2, 1, 0, -1, -2), quintet):
    lam = analyse(ops, [state], [1.0])["Lam"]
    quintet_average = quintet_average + lam / 5
    assert gap(lam, quintet_ens["Lam"] + (m / 2) ** 2 * exchange_product(quintet_q) / 2) < 1e-9
assert gap(quintet_average, quintet_ens["Lam"]
           + 0.5 * (2 + 1) / (3 * 2) * exchange_product(quintet_q)) < 1e-9

# Division of the same total energy.
cumulant_energy, product_energy = {}, {}
for name, data in results.items():
    cumulant_energy[name] = 0.5 * np.einsum("pqrs,prqs->", eri, data["Lam"]).real
    product_energy[name] = (core_energy + np.einsum("pq,pq->", h_one, data["D"])
                            + 0.5 * np.einsum("pqrs,prqs->", eri,
                                              data["Gam"] - data["Lam"])).real
    assert abs(cumulant_energy[name] + product_energy[name] - energy) < 1e-8
shift = 0.25 * np.einsum("pqrs,ps,rq->", eri, spin_density, spin_density).real
assert shift > 0
assert abs(cumulant_energy["M=+1"] - cumulant_energy["ensemble"] - shift) < 1e-9
average_energy = 0.5 * np.einsum("pqrs,prqs->", eri, average_lam).real

print("Triplet CH2, STO-3G, C 1s frozen, full CI of 6 electrons in 6 orbitals")
print(f"  C-H distance: {bond:.2f} angstrom; H-C-H angle: {angle:.1f} degrees")
print(f"  total energy, M=1 sector: {energy:.8f} hartree")
print(f"  total energy, M=0 sector: {energy_zero:.8f} hartree")
print(f"  <S^2>, M=1 state: {clean(spin_squared(top))} hbar^2")
print(f"  |overlap| of ladder and directly found M=0 states: {overlap:.8f}")
print(f"  largest M-variation of D and Gam below 1e-9: {density_spread < 1e-9}")
print("  eigenvalues of Q at M=1:",
      " ".join(clean(v, 4) for v in np.linalg.eigvalsh(spin_density)[::-1]))
for name, data in results.items():
    direct_trace = np.einsum("prpr->", data["Lam"])
    cross_trace = np.einsum("prrp->", data["Lam"])
    print(f"  {name}: sum Lam[pr,pr]={clean(direct_trace)}, sum Lam[pr,rp]={clean(cross_trace)}")
for name in results:
    print(f"  {name}: product energy={product_energy[name]:.6f},"
          f" cumulant energy={cumulant_energy[name]:.6f} hartree")
print(f"  average of the three cumulant energies: {average_energy:.6f} hartree")
print(f"  shift from Q formula, M=1 minus ensemble: {shift:.6f} hartree")
ev = physical_constants["Hartree energy in eV"][0]
print(f"  the same shift: {shift * ev:.4f} eV")
print(f"  largest rebuilding error, M=0: {rebuild_error['M=0']:.6f}")
print(f"  rebuilding error, ensemble, below 1e-9: {rebuild_error['ensemble'] < 1e-9}")
print("  |<S>|^2 in two random superpositions and one mixture:",
      " ".join(clean(v, 4) for v in polarizations), "hbar^2")
print(f"  independent rotation-invariant operators in the triplet: {invariant_count}")
print(f"  quintet used for the S=2 test, energy: {quintet_energy:.6f} hartree")
print("done: every assertion held")
```

Output:

```
Two-electron triplet, orbitals a and b (all dimensionless)
  M=+1: Lam[ab,ab]=0.000000 Lam[ab,ba]=0.000000 Lam[aa,aa]=0.000000
  M=0: Lam[ab,ab]=0.000000 Lam[ab,ba]=-0.500000 Lam[aa,aa]=-0.500000
  M=-1: Lam[ab,ab]=0.000000 Lam[ab,ba]=0.000000 Lam[aa,aa]=0.000000
  ensemble: Lam[ab,ab]=0.000000 Lam[ab,ba]=-0.500000 Lam[aa,aa]=-0.500000
  largest spin-summed rank-3 element, all cases: 0.000000
  rank 4 element [aabb,aabb], M=+1: 0.000000
  rank 4 element [aabb,aabb], M=0: -1.500000
  rank 4 element [aabb,aabb], M=-1: 0.000000
  rank 4 element [aabb,aabb], ensemble: -0.166667
Two-electron triplet in four orbitals, weight of |ab>: 0.80
  rank 3 element [aab,aab], M=+1: 0.000000
  rank 3 element [aab,aab], M=0: -0.128000
  rank 3 element [aab,aab], ensemble: -0.128000
  rank 3, largest |M=0 minus ensemble|: 0.000000
Triplet CH2, STO-3G, C 1s frozen, full CI of 6 electrons in 6 orbitals
  C-H distance: 1.10 angstrom; H-C-H angle: 130.0 degrees
  total energy, M=1 sector: -38.47403927 hartree
  total energy, M=0 sector: -38.47403927 hartree
  <S^2>, M=1 state: 2.000000 hbar^2
  |overlap| of ladder and directly found M=0 states: 1.00000000
  largest M-variation of D and Gam below 1e-9: True
  eigenvalues of Q at M=1: 0.9941 0.9898 0.0907 0.0686 -0.0632 -0.0800
  M=+1: sum Lam[pr,pr]=-0.104579, sum Lam[pr,rp]=0.200317
  M=0: sum Lam[pr,pr]=-1.100159, sum Lam[pr,rp]=-1.799683
  M=-1: sum Lam[pr,pr]=-0.104579, sum Lam[pr,rp]=0.200317
  ensemble: sum Lam[pr,pr]=-1.100159, sum Lam[pr,rp]=-1.799683
  M=+1: product energy=-38.370171, cumulant energy=-0.103868 hartree
  M=0: product energy=-37.991320, cumulant energy=-0.482719 hartree
  M=-1: product energy=-38.370171, cumulant energy=-0.103868 hartree
  ensemble: product energy=-37.991320, cumulant energy=-0.482719 hartree
  average of the three cumulant energies: -0.230152 hartree
  shift from Q formula, M=1 minus ensemble: 0.378851 hartree
  the same shift: 10.3091 eV
  largest rebuilding error, M=0: 0.326504
  rebuilding error, ensemble, below 1e-9: True
  |<S>|^2 in two random superpositions and one mixture: 0.2166 0.4980 0.2912 hbar^2
  independent rotation-invariant operators in the triplet: 1
  quintet used for the S=2 test, energy: -37.898187 hartree
done: every assertion held
```
